# Temperature rise from a thin silica film in the three-omega method: a numerical check

```python
"""Extra heater temperature caused by a thin film in the three-omega method.

Result under test: extra amplitude = P*d/(k*w), where
  P = amplitude of the 2-omega heating per length of line (W/m),
  d = film thickness (m), k = film conductivity (W/(m K)), w = line width (m).
Conditions: d << w, k << substrate conductivity, slow heating, perfect contacts.
C denotes heat capacity per volume (J/(m3 K)); f is the current frequency (Hz).
All calculations are in SI units; printed units are given with each number.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta
from scipy.constants import nano, micro, milli, kilo

# Given data
P, d, k, w = 10.0, 100 * nano, 1.4, 10 * micro
# Rough typical room-temperature values for the surroundings of the film
C_film = 1.6e6
k_si, C_si = 148.0, 1.66e6
k_air, C_air = 0.026, 1.2e3
C_gold, gold_thickness = 2.5e6, 200 * nano
R_interface = 2e-8          # both interfaces together, m2 K/W
f_low, f_high = 1 * kilo, 10 * kilo


def layered_impedance(lam, f, ks, Cs, film=None):
    """Surface temperature per unit flux; film = (thickness, k, C)."""
    heating_omega = 4 * np.pi * f
    gs = np.sqrt(lam**2 + 1j * heating_omega * Cs / ks)
    zs = 1 / (ks * gs)
    if film is None:
        return zs
    df, kf, Cf = film
    gf = np.sqrt(lam**2 + 1j * heating_omega * Cf / kf)
    th = np.tanh(gf * df)
    return (zs + th / (kf * gf)) / (1 + zs * kf * gf * th)


# Composite Gauss quadrature in u = lambda * (half width)
edges = np.concatenate(([0.0], np.geomspace(1e-6, 1, 80),
                        np.arange(2.0, 2001.0)))
nodes, weights = np.polynomial.legendre.leggauss(10)
half = np.diff(edges) / 2
u = ((edges[:-1] + half)[:, None] + half[:, None] * nodes).ravel()
du = (half[:, None] * weights).ravel()


def mean_rise(f, ks, Cs, film=None):
    """Complex mean temperature of a uniformly heated strip."""
    b = w / 2
    z = layered_impedance(u / b, f, ks, Cs, film)
    return P / (np.pi * b) * np.sum(du * (np.sin(u) / u)**2 * z)


def depth_solution(lam, f, contact=0.0):
    """Finite-volume surface impedance of silica on silicon."""
    nf, ns = 200, 6000
    dz = np.r_[np.full(nf, d / nf), np.full(ns, 12 / lam / ns)]
    kk = np.r_[np.full(nf, k), np.full(ns, k_si)]
    cc = np.r_[np.full(nf, C_film), np.full(ns, C_si)]
    resistance = dz[:-1] / (2 * kk[:-1]) + dz[1:] / (2 * kk[1:])
    resistance[nf - 1] += contact
    g = 1 / resistance
    band = np.zeros((3, nf + ns), complex)
    band[0, 1:] = -g
    band[2, :-1] = -g
    band[1] = (kk * lam**2 + 4j * np.pi * f * cc) * dz
    band[1, :-1] += g
    band[1, 1:] += g
    source = np.zeros(nf + ns, complex)
    source[0] = 1
    temperature = solve_banded((1, 1), band, source)
    return temperature[0] + dz[0] / (2 * kk[0])


def strip_on_cold_base(width_ratio, n=32):
    """2D finite volumes: mean strip rise in units of flux*d/k."""
    nx = int(round((width_ratio / 2 + 5) * n))
    heated = int(round(width_ratio / 2 * n))

    def insulated(m):
        main = np.full(m, 2.0)
        main[0] = main[-1] = 1.0
        return diags([-np.ones(m - 1), main, -np.ones(m - 1)], [-1, 0, 1])

    cold = np.zeros(n)
    cold[-1] = 2.0          # half a cell to the isothermal base
    matrix = (kron(insulated(nx), identity(n))
              + kron(identity(nx), insulated(n) + diags(cold))).tocsc()
    source = np.zeros((nx, n))
    source[:heated, 0] = 1 / n
    t = spsolve(matrix, source.ravel()).reshape(nx, n)
    return t[:heated, 0].mean() + 0.5 / n


# Heating waveform: mean power equals the amplitude at twice the frequency
phase = 2 * np.pi * np.arange(64) / 64
peak_heating = 2 * P
spectrum = np.fft.rfft(peak_heating * np.cos(phase)**2) / 64
mean_heating, second_harmonic = spectrum[0].real, 2 * abs(spectrum[2])
assert abs(mean_heating - P) < 1e-10
assert abs(second_harmonic - P) < 1e-10

# Simple result
flux = P / w
area_resistance = d / k
simple = P * d / (k * w)

# Layer formula and interface term against the depth equation
lam_test = 2 / w
z_formula = layered_impedance(lam_test, f_low, k_si, C_si, (d, k, C_film))
z_numeric = depth_solution(lam_test, f_low)
impedance_error = abs(z_numeric / z_formula - 1)
assert impedance_error < 1e-4
added = depth_solution(lam_test, f_low, R_interface) - z_numeric
assert abs(added / R_interface - 1) < 0.01

# Spreading law, tested where spreading is large
edge_coefficient = 14 * zeta(3) / np.pi**3
narrow = 4.0
narrow_numeric = 1 - strip_on_cold_base(narrow)
narrow_formula = edge_coefficient / narrow
assert abs(narrow_numeric - narrow_formula) < 0.004
spreading = edge_coefficient * d / w

# Full two-layer calculation minus bare silicon
film = (d, k, C_film)
bare_low = mean_rise(f_low, k_si, C_si)
bare_high = mean_rise(f_high, k_si, C_si)
total_low = mean_rise(f_low, k_si, C_si, film)
extra_low = total_low - bare_low
extra_high = mean_rise(f_high, k_si, C_si, film) - bare_high
assert abs(extra_low.real / simple - (1 - spreading)) < 1e-3
assert abs(extra_low.imag) < 3e-3 * simple
film_change = abs(extra_high.real - extra_low.real)
silicon_change = abs(bare_high.real - bare_low.real)
assert film_change < 3e-3 * simple
assert silicon_change > 20 * film_change

# Contrast factor, tested on a film half as conductive as its substrate
thin, k_half = 10 * nano, k_si / 2
contrast_numeric = (mean_rise(10.0, k_si, C_si, (thin, k_half, C_si))
                    - mean_rise(10.0, k_si, C_si)).real
contrast_numeric /= P * thin / (k_half * w)
contrast_formula = 1 - (k_half / k_si)**2
assert abs(contrast_numeric - contrast_formula) < 0.01

# Sizes of neglected effects
interface_rise = P * R_interface / w
apparent_k = d / (area_resistance + R_interface)
line_storage = (4 * np.pi * f_low * C_gold * gold_thickness * w
                * abs(total_low) / P)
air_loss = abs(total_low) / abs(mean_rise(f_low, k_air, C_air))
penetration = np.sqrt(k_si / (C_si * 4 * np.pi * f_low))
film_penetration = np.sqrt(k / (C_film * 4 * np.pi * f_low))
assert interface_rise / simple > 10 * max(spreading, line_storage, air_loss)

print(f"film thickness: {d/nano:.0f} nm")
print(f"film conductivity: {k:.1f} W/(m K)")
print(f"line width: {w/micro:.0f} micrometre")
print(f"peak heating: {peak_heating:.1f} W/m")
print(f"mean heating: {mean_heating:.1f} W/m")
print(f"heating amplitude at 2 omega: {second_harmonic:.1f} W/m")
print(f"flux amplitude: {flux:.2e} W/m2")
print(f"film area resistance: {area_resistance:.3e} m2 K/W")
print(f"EXTRA TEMPERATURE, simple formula: {simple:.4f} K")
print(f"same in millikelvin: {simple/milli:.1f} mK")
print(f"rough silicon conductivity: {k_si:.0f} W/(m K)")
print(f"rough silicon heat capacity: {C_si:.2e} J/(m3 K)")
print(f"rough silica heat capacity: {C_film:.2e} J/(m3 K)")
print(f"current frequencies: {f_low/kilo:.0f} and {f_high/kilo:.0f} kHz")
print(f"penetration depth in silicon, low f: {penetration/micro:.1f} micrometre")
print(f"penetration depth in silica, low f: {film_penetration/micro:.2f} micrometre")
print(f"full two-layer extra, low f, in phase: {extra_low.real:.5f} K")
print(f"full two-layer extra, low f, out of phase: {extra_low.imag:.1e} K")
print(f"full two-layer extra, high f, in phase: {extra_high.real:.5f} K")
print(f"bare silicon rise, low f, in phase: {bare_low.real:.4f} K")
print(f"bare silicon rise, high f, in phase: {bare_high.real:.4f} K")
print(f"total amplitude with film, low f: {abs(total_low):.4f} K")
print(f"layer formula, relative error against depth solution: {impedance_error:.1e}")
print(f"spreading coefficient: {edge_coefficient:.4f} (no unit)")
print(f"spreading reduction in example: {100*spreading:.2f} percent")
print(f"narrow test line, width/thickness: {narrow:.0f} (no unit)")
print(f"narrow line reduction, 2D solution: {100*narrow_numeric:.2f} percent")
print(f"narrow line reduction, formula: {100*narrow_formula:.2f} percent")
print(f"square of conductivity ratio, film / silicon: {100*(k/k_si)**2:.4f} percent")
print(f"half-conductive film factor, integral: {contrast_numeric:.4f} (no unit)")
print(f"half-conductive film factor, formula: {contrast_formula:.4f} (no unit)")
print(f"rough interface resistance: {R_interface:.1e} m2 K/W")
print(f"interface contribution: {interface_rise:.4f} K")
print(f"interface contribution / film term: {100*interface_rise/simple:.0f} percent")
print(f"silica thickness equal to interfaces: {k*R_interface/nano:.0f} nm")
print(f"film plus interfaces: {simple+interface_rise:.4f} K")
print(f"apparent conductivity if interfaces ignored: {apparent_k:.2f} W/(m K)")
print(f"rough gold thickness: {gold_thickness/nano:.0f} nm")
print(f"rough gold heat capacity: {C_gold:.1e} J/(m3 K)")
print(f"heat stored in line / heating, low f: {100*line_storage:.3f} percent")
print(f"rough air conductivity: {k_air:.3f} W/(m K)")
print(f"heat lost to air / heating, low f: {100*air_loss:.3f} percent")
print("no test failed")
```

Running it gives:

```
film thickness: 100 nm
film conductivity: 1.4 W/(m K)
line width: 10 micrometre
peak heating: 20.0 W/m
mean heating: 10.0 W/m
heating amplitude at 2 omega: 10.0 W/m
flux amplitude: 1.00e+06 W/m2
film area resistance: 7.143e-08 m2 K/W
EXTRA TEMPERATURE, simple formula: 0.0714 K
same in millikelvin: 71.4 mK
rough silicon conductivity: 148 W/(m K)
rough silicon heat capacity: 1.66e+06 J/(m3 K)
rough silica heat capacity: 1.60e+06 J/(m3 K)
current frequencies: 1 and 10 kHz
penetration depth in silicon, low f: 84.2 micrometre
penetration depth in silica, low f: 8.34 micrometre
full two-layer extra, low f, in phase: 0.07098 K
full two-layer extra, low f, out of phase: -4.0e-05 K
full two-layer extra, high f, in phase: 0.07090 K
bare silicon rise, low f, in phase: 0.0806 K
bare silicon rise, high f, in phase: 0.0559 K
total amplitude with film, low f: 0.1525 K
layer formula, relative error against depth solution: 1.6e-07
spreading coefficient: 0.5428 (no unit)
spreading reduction in example: 0.54 percent
narrow test line, width/thickness: 4 (no unit)
narrow line reduction, 2D solution: 13.52 percent
narrow line reduction, formula: 13.57 percent
square of conductivity ratio, film / silicon: 0.0089 percent
half-conductive film factor, integral: 0.7468 (no unit)
half-conductive film factor, formula: 0.7500 (no unit)
rough interface resistance: 2.0e-08 m2 K/W
interface contribution: 0.0200 K
interface contribution / film term: 28 percent
silica thickness equal to interfaces: 28 nm
film plus interfaces: 0.0914 K
apparent conductivity if interfaces ignored: 1.09 W/(m K)
rough gold thickness: 200 nm
rough gold heat capacity: 2.5e+06 J/(m3 K)
heat stored in line / heating, low f: 0.096 percent
rough air conductivity: 0.026 W/(m K)
heat lost to air / heating, low f: 0.040 percent
no test failed
```
